**Bloch-Grüneisen temperature and acoustic-phonon scattering in GaAs**

The program evaluates $T_{BG}=2\hbar vk_F/k_B$, where $v$ is the longitudinal sound speed, $k_F=\sqrt{2\pi n}$ the Fermi wavevector and $n$ the electron density. For $n=3\times10^{11}\ \mathrm{cm^{-2}}$ and $v=5.2$ km/s it gives 10.9 K. It asserts agreement of $k_F$ with a count of states in a finite box, and of the largest phonon wavevector with a numerical solution of energy conservation. It also tests the thermal weight, the envelope factor, the piezoelectric averages and the sound speeds along [100] and [110]. Quadrature of the deformation-potential rate is compared with its linear and fifth-power limits, its first high-temperature correction and the crossing of the two laws. The output places that crossing at 2.79 K and shows a nearly linear rate at $T_{BG}$. Elastic anisotropy spreads the temperature from 9.9 to 11.0 K in the (001) plane, while screening and piezoelectric coupling change the rate strongly.

## Program and output

```python
# Result under test: a two-dimensional electron layer of density n has the
# longitudinal Bloch-Grueneisen temperature T_BG = 2 hbar v k_F / k_B,
# k_F = sqrt(2 pi n); for GaAs at 3e11 cm^-2 it lies near 11 K.
# Symbols: v sound speed, m electron mass in the layer, D deformation potential,
# rho mass density, b Fang-Howard parameter (envelope^2 = b^3 z^2 exp(-b z)/2),
# Q in-plane and qz normal phonon wavevector, q = sqrt(Q^2 + qz^2).
# The rate is the momentum relaxation rate averaged over the Fermi window.
# Material values are rough typical ones for GaAs. SI units inside.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import zeta, ai_zeros

hbar, kB, e = sc.hbar, sc.k, sc.e
n = 3e15
v_long, v_trans = 5.2e3, 3.0e3
mass = 0.067 * sc.m_e
rho = 5320.0
D = 7.0 * e
b = 0.25e9
eps = 12.9 * sc.epsilon_0
e14 = 0.16
C11, C12, C44 = 119e9, 54e9, 59e9
lattice_constant = 0.565e-9

k_F = np.sqrt(2 * np.pi * n)
E_F = (hbar * k_F)**2 / (2 * mass)
T_BG = 2 * hbar * v_long * k_F / kB
T_BG_trans = 2 * hbar * v_trans * k_F / kB

# Fermi wavevector by filling the states of a finite periodic box
box = 10e-6
grid = np.arange(-300, 301)
radii = np.sort(np.hypot(grid[:, None], grid[None, :]).ravel())
pairs = int(round(n * box**2 / 2))
k_F_count = 2 * np.pi / box * radii[pairs - 1]
assert abs(k_F_count / k_F - 1) < 3e-3  # finite-box shell fluctuations

# Largest phonon wavevector with the phonon energy kept (lengths in 1/k_F)
s = mass * v_long / (hbar * k_F)


def largest_transfer(sign):
    transfers = []
    for angle in np.linspace(0.1, np.pi, 200):
        def transfer(kp):
            return np.sqrt(1 + kp**2 - 2 * kp * np.cos(angle))

        def balance(kp):
            return kp**2 - 1 - sign * 2 * s * transfer(kp)
        lo, hi = (1.0, 2.0) if sign > 0 else (0.0, 1.0)
        transfers.append(transfer(brentq(balance, lo, hi)))
    return max(transfers)


q_absorb, q_emit = largest_transfer(1), largest_transfer(-1)
assert abs(q_absorb - 2 * (1 + s)) < 1e-8
assert abs(q_emit - 2 * (1 - s)) < 1e-8


# Thermal weight of absorption plus emission, from the Fermi functions
def fermi(y):
    return 1 / (np.exp(y) + 1)


def thermal_weight(x):
    return x / (2 * np.sinh(x / 2)**2)


for x in (0.3, 1.7, 6.0):
    bose = 1 / np.expm1(x)
    up = quad(lambda y: fermi(y) * fermi(-(y + x)), -50, 50, limit=200)[0]
    down = quad(lambda y: fermi(y) * fermi(-(y - x)), -50, 50, limit=200)[0]
    direct = bose * up + (bose + 1) * down
    assert abs(direct / thermal_weight(x) - 1) < 1e-6

# Envelope form factor from the charge profile (u = b z, p = qz/b)
for p in (0.4, 1.5):
    re = quad(lambda u: u**2 * np.exp(-u) / 2 * np.cos(p * u), 0, 60, limit=200)[0]
    im = quad(lambda u: u**2 * np.exp(-u) / 2 * np.sin(p * u), 0, 60, limit=200)[0]
    assert abs((re**2 + im**2) * (1 + p**2)**3 - 1) < 1e-6

nodes, weights = np.polynomial.legendre.leggauss(240)
q_TF = mass * e**2 / (2 * np.pi * eps * hbar**2)


def deformation(Q, qz):
    return D**2 * (Q**2 + qz**2)


def piezo_long(Q, qz):
    return (e * e14 / eps)**2 * 4.5 * qz**2 * Q**4 / (Q**2 + qz**2)**3


def piezo_trans(Q, qz):
    # sum of both transverse branches
    return (e * e14 / eps)**2 * (4 * qz**4 * Q**2 + Q**6 / 2) / (Q**2 + qz**2)**3


def rate(T, v=v_long, coupling=deformation, screened=False):
    q_thermal = kB * T / (hbar * v)
    angle_max = 2 * np.arcsin(min(1.0, 25 * q_thermal / k_F))
    qz_max = min(50 * q_thermal, 40 * b)
    angle = (angle_max * (nodes + 1) / 2)[:, None]
    qz = (qz_max * (nodes + 1) / 2)[None, :]
    Q = 2 * k_F * np.sin(angle / 2)
    q = np.sqrt(Q**2 + qz**2)
    f = coupling(Q, qz) / q * thermal_weight(q / q_thermal)
    f = f * 2 * np.sin(angle / 2)**2 / (1 + (qz / b)**2)**3
    if screened:
        f = f * (Q / (Q + q_TF))**2
    total = weights @ f @ weights * angle_max * qz_max / 4 / np.pi**2
    return mass / (2 * rho * v * hbar**2) * total


def power(T, **options):
    h = 1.01
    return np.log(rate(T * h, **options) / rate(T / h, **options)) / (2 * np.log(h))


def linear_law(T):
    return 3 * b * mass * D**2 * kB * T / (16 * hbar**3 * rho * v_long**2)


def fifth_power_law(T):
    front = 15 * zeta(5) * mass * D**2 / (np.pi * rho * v_long * hbar**2 * k_F**3)
    return front * (kB * T / (hbar * v_long))**5


T_high, T_low = 50 * T_BG, 0.003 * T_BG
assert abs(rate(T_high) / linear_law(T_high) - 1) < 1e-3
assert abs(rate(T_low) / fifth_power_law(T_low) - 1) < 3e-3
T_mid = 5 * T_BG
deficit = 1 - rate(T_mid) / linear_law(T_mid)
deficit_law = (hbar * v_long / (kB * T_mid))**2 * (3 * k_F**2 + b**2 / 3) / 12
assert abs(deficit / deficit_law - 1) < 0.02  # next order in 1/T^2
cross_ratio = (np.pi * b / (1280 * zeta(5) * k_F))**0.25
cross_numeric = ((rate(T_high) / T_high) / (rate(T_low) / T_low**5))**0.25
assert abs(cross_numeric / (cross_ratio * T_BG) - 1) < 2e-3
power_low = power(T_low)
power_low_screened = power(0.001 * T_BG, screened=True)
assert abs(power_low - 5) < 0.02
assert abs(power_low_screened - 7) < 0.06  # leading correction is Q/q_TF

# Piezoelectric couplings from the strain of each mode, averaged over azimuth
phi = np.arange(360) * 2 * np.pi / 360
for polar in (0.5, 1.1):
    nx, ny = np.sin(polar) * np.cos(phi), np.sin(polar) * np.sin(phi)
    nz = np.full_like(phi, np.cos(polar))
    field = 2 * np.array([ny * nz, nx * nz, nx * ny])
    along = np.sum(field * np.array([nx, ny, nz]) / 2, axis=0)
    # for displacement u the potential is proportional to field . u
    along = 2 * along
    total_sq = np.sum(field**2, axis=0)
    unit = (e * e14 / eps)**2
    Q1, z1 = np.sin(polar), np.cos(polar)
    assert abs(np.mean(along**2) * unit / piezo_long(Q1, z1) - 1) < 1e-9
    rest = np.mean(total_sq - along**2) * unit
    assert abs(rest / piezo_trans(Q1, z1) - 1) < 1e-9

# Sound speeds from the full elastic tensor of a cubic crystal
I3 = np.eye(3)
tensor = C12 * np.einsum('ij,kl->ijkl', I3, I3)
tensor += C44 * (np.einsum('ik,jl->ijkl', I3, I3) + np.einsum('il,jk->ijkl', I3, I3))
for i in range(3):
    tensor[i, i, i, i] += C11 - C12 - 2 * C44


def fastest_speed(direction):
    d = np.array(direction, float)
    d /= np.linalg.norm(d)
    matrix = np.einsum('ijkl,j,l->ik', tensor, d, d)
    return np.sqrt(np.linalg.eigvalsh(matrix)[-1] / rho)


v100, v110 = fastest_speed([1, 0, 0]), fastest_speed([1, 1, 0])
assert abs(v100 / np.sqrt(C11 / rho) - 1) < 1e-10
assert abs(v110 / np.sqrt((C11 + C12 + 2 * C44) / (2 * rho)) - 1) < 1e-10
plane = [fastest_speed([np.cos(a), np.sin(a), 0]) for a in phi]
v_plane = np.mean(plane)
assert min(plane) > v100 * (1 - 1e-9) and max(plane) < v110 * (1 + 1e-9)
to_T = 2 * hbar * k_F / kB

# Second subband: triangular well with the mean field of the layer
force = e**2 * n / (2 * eps)
scale = (hbar**2 * force**2 / (2 * mass))**(1 / 3)
airy = -ai_zeros(2)[0]
gap = scale * (airy[1] - airy[0])
step = 0.08e-9
z = step * np.arange(1, 1500)
kin = hbar**2 / (2 * mass * step**2)
levels = eigh_tridiagonal((2 * kin + force * z) / e, np.full(len(z) - 1, -kin / e),
                          select='i', select_range=(0, 1), eigvals_only=True)
assert abs((levels[1] - levels[0]) * e / gap - 1) < 2e-3
assert gap > E_F

half_phase = 2 * k_F * (lattice_constant / 2) / 2
dispersion = 1 - np.sin(half_phase) / half_phase
T_with_qz = hbar * v_long * np.hypot(2 * k_F, b) / kB
assert 10.5 < T_BG < 11.5


def mobility(total_rate):
    return e / (mass * total_rate) * 1e4


def piezo_ratio(T):
    pz = rate(T, coupling=piezo_long) + rate(T, v=v_trans, coupling=piezo_trans)
    return pz / rate(T)


print(f"electron density: {n*1e-4:.2e} cm^-2")
print(f"longitudinal / transverse speed: {v_long/1e3:.1f} / {v_trans/1e3:.1f} km/s")
print(f"mass: {mass/sc.m_e:.3f} m_e; mass density: {rho/1e3:.2f} g/cm^3")
print(f"deformation potential: {D/e:.1f} eV; b: {b*1e-9:.2f} nm^-1")
print(f"relative permittivity: {eps/sc.epsilon_0:.1f}; e14: {e14:.2f} C/m^2")
print(f"C11, C12, C44: {C11/1e9:.0f}, {C12/1e9:.0f}, {C44/1e9:.0f} GPa")
print(f"lattice constant: {lattice_constant*1e9:.3f} nm")
print(f"k_F formula / box count: {k_F*1e-9:.4f} / {k_F_count*1e-9:.4f} nm^-1")
print(f"largest wavevector 2k_F: {2*k_F*1e-9:.4f} nm^-1")
print(f"Fermi energy: {E_F/e*1e3:.2f} meV")
print(f"phonon energy at 2k_F: {kB*T_BG/e*1e3:.3f} meV")
print(f"longitudinal T_BG: {T_BG:.2f} K")
print(f"transverse T_BG: {T_BG_trans:.2f} K")
print(f"s = m v/(hbar k_F): {s:.4f}")
print(f"q_max/k_F absorption / emission: {q_absorb:.4f} / {q_emit:.4f}")
print(f"rate at T_BG, deformation potential: {rate(T_BG)*1e-9:.3f} ns^-1")
print(f"linear law at T_BG: {linear_law(T_BG)*1e-9:.3f} ns^-1")
print(f"rate / linear law at T_BG: {rate(T_BG)/linear_law(T_BG):.4f}")
print(f"mobility at T_BG, deformation potential: {mobility(rate(T_BG)):.2e} cm2/Vs")
print(f"deficit at 5 T_BG, quadrature / formula: {deficit:.5f} / {deficit_law:.5f}")
print(f"crossing of the two laws: {cross_ratio:.3f} T_BG = {cross_ratio*T_BG:.2f} K")
for T in (1.0, cross_ratio * T_BG, T_BG, 4 * T_BG):
    print(f"power of T at {T:.2f} K, bare / screened: "
          f"{power(T):.2f} / {power(T, screened=True):.2f}")
print(f"low-T limit of power, bare / screened: {power_low:.3f} / {power_low_screened:.3f}")
print(f"speed [100] / plane mean / [110]: {v100/1e3:.3f} / {v_plane/1e3:.3f} / {v110/1e3:.3f} km/s")
print(f"T_BG [100] / plane mean / [110]: {to_T*v100:.2f} / {to_T*v_plane:.2f} / {to_T*v110:.2f} K")
print(f"phonon temperature at Q=2k_F, qz=b: {T_with_qz:.2f} K")
print(f"k_B T_BG / E_F: {kB*T_BG/E_F:.4f}")
print(f"shift of k for energy k_B T_BG above E_F: {100*(np.sqrt(1+kB*T_BG/E_F)-1):.2f} %")
print(f"sound slowing by lattice dispersion at 2k_F: {100*dispersion:.3f} %")
print(f"second subband above first: {gap/e*1e3:.1f} meV")
print(f"screening wavevector: {q_TF*1e-9:.3f} nm^-1")
print(f"screened / bare rate at T_BG: {rate(T_BG, screened=True)/rate(T_BG):.3f}")
print(f"piezoelectric / deformation rate at T_BG (bare): {piezo_ratio(T_BG):.2f}")
print(f"piezoelectric / deformation rate at 1 K (bare): {piezo_ratio(1.0):.2f}")
print(f"mobility at T_BG with piezoelectric part: "
      f"{mobility(rate(T_BG)*(1+piezo_ratio(T_BG))):.2e} cm2/Vs")
print("no test failed")
```

Running it gives:

```
electron density: 3.00e+11 cm^-2
longitudinal / transverse speed: 5.2 / 3.0 km/s
mass: 0.067 m_e; mass density: 5.32 g/cm^3
deformation potential: 7.0 eV; b: 0.25 nm^-1
relative permittivity: 12.9; e14: 0.16 C/m^2
C11, C12, C44: 119, 54, 59 GPa
lattice constant: 0.565 nm
k_F formula / box count: 0.1373 / 0.1373 nm^-1
largest wavevector 2k_F: 0.2746 nm^-1
Fermi energy: 10.72 meV
phonon energy at 2k_F: 0.940 meV
longitudinal T_BG: 10.91 K
transverse T_BG: 6.29 K
s = m v/(hbar k_F): 0.0219
q_max/k_F absorption / emission: 2.0438 / 1.9562
rate at T_BG, deformation potential: 2.956 ns^-1
linear law at T_BG: 3.212 ns^-1
rate / linear law at T_BG: 0.9203
mobility at T_BG, deformation potential: 8.88e+06 cm2/Vs
deficit at 5 T_BG, quadrature / formula: 0.00341 / 0.00342
crossing of the two laws: 0.256 T_BG = 2.79 K
power of T at 1.00 K, bare / screened: 5.02 / 6.16
power of T at 2.79 K, bare / screened: 2.70 / 2.84
power of T at 10.91 K, bare / screened: 1.16 / 1.17
power of T at 43.63 K, bare / screened: 1.01 / 1.01
low-T limit of power, bare / screened: 5.000 / 6.980
speed [100] / plane mean / [110]: 4.730 / 5.002 / 5.230 km/s
T_BG [100] / plane mean / [110]: 9.92 / 10.49 / 10.97 K
phonon temperature at Q=2k_F, qz=b: 14.75 K
k_B T_BG / E_F: 0.0877
shift of k for energy k_B T_BG above E_F: 4.29 %
sound slowing by lattice dispersion at 2k_F: 0.025 %
second subband above first: 23.8 meV
screening wavevector: 0.196 nm^-1
screened / bare rate at T_BG: 0.290
piezoelectric / deformation rate at T_BG (bare): 1.29
piezoelectric / deformation rate at 1 K (bare): 15.94
mobility at T_BG with piezoelectric part: 3.88e+06 cm2/Vs
no test failed
```
